# Hanle suppression of inverse-spin-Hall current for obliquely injected spins: a numerical check

```python
"""
Hanle suppression of the inverse-spin-Hall current in a diffusive layer.

Result under test: spin flux q0*p enters a layer of thickness d at z=0, and
z=d is sealed.  A field B along b precesses the spins at Omega=g*muB*B/hbar.
With Lambda=sqrt(D*tau/(1-i*Omega*tau)) and L=Lambda*tanh(d/(2*Lambda)),
  integral of flux = q0*[L(0)*b(b.p) + Re L*(p-b(b.p)) + Im L*(b x p)],
and the sheet charge current is e*theta*(zhat x integral of flux).
D: diffusion constant, tau: spin lifetime, theta: spin Hall angle.
All internal quantities are in SI units.
"""
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit, gamma

e, hbar, kB, m_e = const.e, const.hbar, const.k, const.m_e
muB = const.physical_constants["Bohr magneton"][0]
bohr = const.physical_constants["Bohr radius"][0]
g_factor = abs(const.physical_constants["electron g factor"][0])
gyro = g_factor * muB / hbar


def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


# ---------- derived formulas ----------
def complex_length(B, D, tau):
    return np.sqrt(D * tau / (1 - 1j * gyro * B * tau))


def conversion_length(B, D, tau, d, leak=0.0):
    """Integrated flux per unit source flux; leak is a contact velocity."""
    lam = complex_length(B, D, tau)
    return (lam * np.tanh(d / (2 * lam))
            / (1 + leak * lam / (D * np.tanh(d / lam))))


def flux_vector(B_vec, p, D, tau, d, leak=0.0):
    B = np.linalg.norm(B_vec)
    L0 = conversion_length(0.0, D, tau, d, leak).real
    if B == 0:
        return L0 * p
    b = B_vec / B
    L = conversion_length(B, D, tau, d, leak)
    along = b * np.dot(b, p)
    return L0 * along + L.real * (p - along) + L.imag * np.cross(b, p)


# ---------- independent solution of the differential equations ----------
def solve_layer(B_vec, p, D, tau, d, leak=0.0, N=40):
    """Chebyshev collocation of the Cartesian Bloch-diffusion equations.
    Returns integrated flux, integrated density and the density function."""
    y = -np.cos(np.pi * np.arange(N + 1) / N)
    unit = np.eye(N + 1)
    V0 = cheb.chebvander(y, N)
    V1 = np.array([cheb.chebval(y, cheb.chebder(c)) for c in unit]).T * 2 / d
    V2 = np.array([cheb.chebval(y, cheb.chebder(c, 2))
                   for c in unit]).T * 4 / d**2
    A = (np.kron(np.eye(3), D * tau * V2 - V0)
         + np.kron(tau * gyro * cross_matrix(B_vec), V0))
    rhs = np.zeros(3 * (N + 1))
    for a in range(3):
        first, last = a * (N + 1), a * (N + 1) + N
        block = slice(first, last + 1)
        A[first] = 0
        A[last] = 0
        A[first, block] = -D * V1[0] + leak * V0[0]
        A[last, block] = D * V1[-1]
        rhs[first] = p[a]
    coef = np.linalg.solve(A, rhs).reshape(3, N + 1)
    x, w = np.polynomial.legendre.leggauss(N + 10)
    w = w * d / 2
    flux = np.array([-D * 2 / d * cheb.chebval(x, cheb.chebder(c))
                     for c in coef])
    dens = np.array([cheb.chebval(x, c) for c in coef])

    def density(z):
        return np.array([cheb.chebval(2 * z / d - 1, c) for c in coef])
    return flux @ w, dens @ w, density


# ---------- material: regime of heavily doped n-type silicon (rough) -------
T, n, mobility, tau = 300.0, 2e25, 150e-4, 1e-9
mass_dos, mass_cond = 1.08 * m_e, 0.26 * m_e
thickness, theta, source = 1500e-9, 1e-4, 1e6
B_main, beta = 20e-3, np.radians(60)


def fermi_integral(j, eta):
    val = quad(lambda t: 2 * t**(2 * j + 1) * expit(eta - t * t), 0, 8)[0]
    return val / gamma(j + 1)


Nc = 2 * (mass_dos * kB * T / (2 * np.pi * hbar**2))**1.5
eta_F = brentq(lambda h: Nc * fermi_integral(0.5, h) / n - 1, -8, 8)
degeneracy = fermi_integral(0.5, eta_F) / fermi_integral(-0.5, eta_F)
D_classical = mobility * kB * T / e
D = D_classical * degeneracy
lam0 = np.sqrt(D * tau)
x_main = gyro * B_main * tau

# Einstein factor from a numerical derivative of the electron density
h = 1e-3
slope = (np.log(fermi_integral(0.5, eta_F + h))
         - np.log(fermi_integral(0.5, eta_F - h))) / (2 * h)
assert abs(degeneracy * slope - 1) < 1e-5

# ---------- tests ----------
# precession sense from the two-component Schroedinger equation
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
axis = np.array([2.0, -1.0, 2.0]) / 3
angle = 0.8
spinor = np.array([0.6, 0.8j])
later = expm(-0.5j * angle * np.einsum("a,aij->ij", axis, pauli)) @ spinor
spin_0 = np.array([(spinor.conj() @ s @ spinor).real for s in pauli])
spin_t = np.array([(later.conj() @ s @ later).real for s in pauli])
assert np.allclose(spin_t, expm(angle * cross_matrix(axis)) @ spin_0,
                   atol=1e-12)

# general oblique field, sealed and leaky contact
p_test = np.array([0.48, 0.6, 0.64])
err_vector = 0.0
for field in (5e-3, 20e-3, 50e-3):
    for leak in (0.0, 0.5 * D / lam0):
        num = solve_layer(field * axis, p_test, D, tau, thickness, leak)[0]
        ana = flux_vector(field * axis, p_test, D, tau, thickness, leak)
        err_vector = max(err_vector,
                         np.linalg.norm(num - ana) / np.linalg.norm(ana))
assert err_vector < 1e-7

xhat, zhat = np.eye(3)[0], np.eye(3)[2]
# decay and rotation with depth in a thick layer
dens = solve_layer(B_main * zhat, xhat, D, tau, 12 * lam0, N=60)[2]
s_a, s_b = dens(0.5 * lam0), dens(2.0 * lam0)
depth_ratio = (s_b[0] + 1j * s_b[1]) / (s_a[0] + 1j * s_a[1])
Lam = complex_length(B_main, D, tau)
assert abs(depth_ratio - np.exp(-1.5 * lam0 / Lam)) < 1e-6

# total spin is one Lorentzian response at every thickness
for d in (0.3 * lam0, thickness):
    total = solve_layer(B_main * zhat, xhat, D, tau, d)[1]
    assert abs((total[0] + 1j * total[1]) * (1 - 1j * x_main) / tau - 1) < 1e-6

# sum over diffusion modes; tolerance covers the truncated 1/n^2 tail
odd = 2 * np.arange(1, 200001) - 1
rates = 1 / tau + D * (odd * np.pi / thickness)**2
mode_sum = 4 * D / thickness * np.sum(1 / (rates - 1j * gyro * B_main))
L_main = conversion_length(B_main, D, tau, thickness)
assert abs(mode_sum / L_main - 1) < 1e-5

# suppression grows steadily with field in the numerical solution
scan = [solve_layer(B * zhat, xhat, D, tau, thickness)[0][0]
        for B in np.linspace(0, 60e-3, 13)]
assert np.all(np.diff(scan) < 0)


# thick layer: closed form against the integral over return times
def thick_ratio(x):
    r = np.sqrt(1 + x * x)
    return np.sqrt((r + 1) / (2 * r * r))


for x in (0.5, x_main, 8.0):
    ret = quad(lambda u: np.exp(-u * u) * np.cos(x * u * u), 0, 7,
               limit=400)[0] * 2 / np.sqrt(np.pi)
    assert abs(ret - thick_ratio(x)) < 1e-8

# thin layer: leading suppression, next orders are below one percent here
d_thin, x_thin = 0.1 * lam0, 10.0
B_thin = x_thin / (gyro * tau)
on = solve_layer(B_thin * zhat, xhat, D, tau, d_thin, N=16)[0][0]
off = solve_layer(0 * zhat, xhat, D, tau, d_thin, N=16)[0][0]
thin_law = (gyro * B_thin)**2 * d_thin**4 / (120 * D**2)
assert abs((1 - on / off) / thin_law - 1) < 0.01

# ---------- worked example ----------
b_vec = np.array([np.cos(beta), np.sin(beta), 0.0])
L0 = conversion_length(0.0, D, tau, thickness).real


def ratio(B_vec, p=xhat, D_=D, tau_=tau, leak=0.0):
    """Readout along zhat x xhat, relative to zero applied field."""
    zero = conversion_length(0.0, D_, tau_, thickness, leak).real
    return flux_vector(B_vec, p, D_, tau_, thickness, leak)[0] / zero


def half_field(d):
    zero = conversion_length(0.0, D, tau, d).real
    return brentq(lambda B: conversion_length(B, D, tau, d).real / zero - 0.5,
                  0, 50)


Q = flux_vector(B_main * b_vec, xhat, D, tau, thickness)
K0, K_vec = theta * source * L0, theta * source * np.cross(zhat, Q)
R_main = ratio(B_main * b_vec)
width = 100e-6

print(f"temperature {T:.0f} K; electron density {n*1e-6:.1e} cm^-3")
print(f"mobility {mobility*1e4:.0f} cm2/Vs; spin lifetime {tau*1e9:.1f} ns")
print(f"DOS mass {mass_dos/m_e:.2f}, conductivity mass {mass_cond/m_e:.2f} m_e")
print(f"thickness {thickness*1e9:.0f} nm; spin Hall angle {theta:.1e}")
print(f"source spin flux times e: {source:.1e} A/m2; g = {g_factor:.4f}")
print(f"Einstein degeneracy factor: {degeneracy:.4f}")
print(f"diffusion constant D: {D*1e4:.3f} cm2/s")
print(f"zero-field diffusion length: {lam0*1e9:.1f} nm")
print(f"field {B_main*1e3:.0f} mT at {np.degrees(beta):.0f} deg to spin")
print(f"Omega: {gyro*B_main*1e-9:.4f} rad/ns; Omega*tau: {x_main:.4f}")
print(f"complex length Lambda: {Lam.real*1e9:.1f} + {Lam.imag*1e9:.1f} i nm")
print(f"decay length 1/Re(1/Lambda): {1e9/(1/Lam).real:.1f} nm")
print(f"depth per radian of rotation: {-1e9/(1/Lam).imag:.1f} nm")
print(f"L(0): {L0*1e9:.1f} nm")
print(f"L(field): {L_main.real*1e9:.1f} + {L_main.imag*1e9:.1f} i nm")
print(f"Re L(field) converted: {L_main.real/bohr:.0f} bohr")
print(f"Re L / L(0): {L_main.real/L0:.4f}")
print(f"oblique suppression ratio: {R_main:.4f}")
print(f"sheet current along zhat x p, no field: {K0*1e6:.2f} uA/m")
print(f"sheet current along zhat x p, in field: {K_vec[1]*1e6:.2f} uA/m")
print(f"sheet current along p, in field: {K_vec[0]*1e6:.2f} uA/m")
print(f"current over {width*1e6:.0f} um, no field: {K0*width*1e9:.3f} nA")
print(f"current over {width*1e6:.0f} um, in field: {K_vec[1]*width*1e9:.3f} nA")
K_norm = theta * source * np.cross(
    zhat, flux_vector(B_main * zhat, xhat, D, tau, thickness))
print(f"field on normal: along p {K_norm[0]*1e6:.2f} uA/m")
print(f"field on normal: along zhat x p {K_norm[1]*1e6:.2f} uA/m")
print("scan: field mT, ratio at 90 deg, ratio at 60 deg")
for B in (2e-3, 5e-3, 10e-3, 20e-3, 50e-3):
    perp = conversion_length(B, D, tau, thickness).real / L0
    print(f"  {B*1e3:4.0f}  {perp:.4f}  {ratio(B*b_vec):.4f}")
print(f"thick-layer ratio at 90 deg, main field: {thick_ratio(x_main):.4f}")
print(f"total-spin ratio at 90 deg, main field: {1/(1+x_main**2):.4f}")
thin = 100e-9
thin_loss = 1 - (conversion_length(B_main, D, tau, thin).real
                 / conversion_length(0, D, tau, thin).real)
print(f"current loss at 90 deg for {thin*1e9:.0f} nm layer: {thin_loss:.2e}")
print(f"half-current field, example layer: {half_field(thickness)*1e3:.2f} mT")
print(f"half-current field, thick layer: {half_field(40*lam0)*1e3:.2f} mT")
print(f"half-current field, {thin*1e9:.0f} nm: {half_field(thin)*1e3:.0f} mT")
print(f"half-total-spin field: {1e3/(gyro*tau):.2f} mT")

# ---------- neglected effects, sized for the same numbers ----------
pin = 0.2
m_vec = pin * xhat + B_main * b_vec
m_vec = m_vec / np.linalg.norm(m_vec)
mag_induction, mag_thickness = 1.0, 10e-9
edge = 2 * mag_induction * mag_thickness / (np.pi * width)
contact_RA = 1e-9
dn_dmu = n / (kB * T * degeneracy)
leak = 1 / (contact_RA * e**2 * dn_dmu)
tau_p = mobility * mass_cond / e
depletion = np.sqrt(2 * 11.7 * const.epsilon_0 * 0.6 / (e * n))
s_surface = source / e * lam0 / (D * np.tanh(thickness / lam0))
print(f"ratio with nondegenerate D: {ratio(B_main*b_vec, D_=D_classical):.4f}")
print(f"ratio with lifetime 30% shorter: {ratio(B_main*b_vec, tau_=0.7*tau):.4f}")
print(f"magnet tilt, {pin*1e3:.0f} mT pinning: "
      f"{np.degrees(np.arccos(m_vec[0])):.2f} deg")
print(f"ratio with magnet tilt: {ratio(B_main*b_vec, p=m_vec):.4f}")
print(f"edge field at mid-width, 1 T x 10 nm magnet: {edge*1e3:.4f} mT")
print(f"ratio with mid-width edge field: {ratio(B_main*b_vec - edge*xhat):.4f}")
print(f"leak velocity at {contact_RA*1e12:.0f} ohm um2: {leak:.2f} m/s; "
      f"D/lambda {D/lam0:.1f} m/s")
print(f"ratio with contact leakage: {ratio(B_main*b_vec, leak=leak):.4f}")
print(f"Lorentz deflection, mobility*B: {mobility*B_main:.1e} rad")
print(f"mean free path: {np.sqrt(3*D*tau_p)*1e9:.2f} nm")
print(f"depletion width, 0.6 V and permittivity 11.7: {depletion*1e9:.2f} nm")
print(f"spin polarization at contact, no field: {s_surface/n:.2e}")
print(f"largest relative error of vector formula: {err_vector:.1e}")
print("all tests passed")
```

Printed output:

```
temperature 300 K; electron density 2.0e+19 cm^-3
mobility 150 cm2/Vs; spin lifetime 1.0 ns
DOS mass 1.08, conductivity mass 0.26 m_e
thickness 1500 nm; spin Hall angle 1.0e-04
source spin flux times e: 1.0e+06 A/m2; g = 2.0023
Einstein degeneracy factor: 1.2462
diffusion constant D: 4.833 cm2/s
zero-field diffusion length: 695.2 nm
field 20 mT at 60 deg to spin
Omega: 3.5217 rad/ns; Omega*tau: 3.5217
complex length Lambda: 289.9 + 219.0 i nm
decay length 1/Re(1/Lambda): 455.4 nm
depth per radian of rotation: 602.7 nm
L(0): 551.1 nm
L(field): 317.6 + 218.2 i nm
Re L(field) converted: 6003 bohr
Re L / L(0): 0.5764
oblique suppression ratio: 0.6823
sheet current along zhat x p, no field: 55.11 uA/m
sheet current along zhat x p, in field: 37.60 uA/m
sheet current along p, in field: -10.11 uA/m
current over 100 um, no field: 5.511 nA
current over 100 um, in field: 3.760 nA
field on normal: along p -21.82 uA/m
field on normal: along zhat x p 31.76 uA/m
scan: field mT, ratio at 90 deg, ratio at 60 deg
     2  0.9905  0.9929
     5  0.9445  0.9584
    10  0.8180  0.8635
    20  0.5764  0.6823
    50  0.3140  0.4855
thick-layer ratio at 90 deg, main field: 0.4170
total-spin ratio at 90 deg, main field: 0.0746
current loss at 90 deg for 100 nm layer: 4.41e-05
half-current field, example layer: 24.67 mT
half-current field, thick layer: 14.44 mT
half-current field, 100 nm: 3429 mT
half-total-spin field: 5.68 mT
ratio with nondegenerate D: 0.6480
ratio with lifetime 30% shorter: 0.7266
magnet tilt, 200 mT pinning: 4.72 deg
ratio with magnet tilt: 0.6950
edge field at mid-width, 1 T x 10 nm magnet: 0.0637 mT
ratio with mid-width edge field: 0.6817
leak velocity at 1000 ohm um2: 10.05 m/s; D/lambda 695.2 m/s
ratio with contact leakage: 0.6874
Lorentz deflection, mobility*B: 3.0e-04 rad
mean free path: 5.67 nm
depletion width, 0.6 V and permittivity 11.7: 6.23 nm
spin polarization at contact, no field: 4.61e-04
largest relative error of vector formula: 5.1e-15
all tests passed
```
